# Why intermediate spin is never lowest in an isolated octahedral d6 ion: verification in Python

```python
"""Result under test: an isolated octahedral d6 ion never has an S=1 ground state.
Counting model: E = D*n_eg + p*(double occupations) - J*(parallel-spin pairs).
Then E(S) - E(0) = S*(D-p) - J*S^2, so S=1 lies J above the S=0, S=2 midpoint.
D: cubic splitting; p: same-orbital cost; J: exchange; B, C: Racah parameters;
F2, F4: Slater integrals. The counting result is compared with the full d6
multiplet problem, using 3d integrals computed for the Ni4+ ion. Energies in eV.
"""
from itertools import combinations
import numpy as np
from scipy import sparse
from scipy.constants import physical_constants
from scipy.optimize import brentq, minimize_scalar
from scipy.special import eval_legendre
from pyscf import gto, scf, ao2mo

HARTREE = physical_constants["Hartree energy in eV"][0]
KB = physical_constants["Boltzmann constant in eV/K"][0]
XY, YZ, Z2, XZ, X2Y2 = range(5)


def make_space(norb, nelec):
    """Determinants, excitation operators and highest-weight spin bases."""
    dets = [sum(1 << a for a in occ)
            for occ in combinations(range(2 * norb), nelec)]
    where = {det: i for i, det in enumerate(dets)}

    def hop(a, b):
        rows, cols, vals = [], [], []
        for col, det in enumerate(dets):
            if (det >> b) & 1:
                rest = det ^ (1 << b)
                if not (rest >> a) & 1:
                    swaps = ((det & ((1 << b) - 1)).bit_count()
                             + (rest & ((1 << a) - 1)).bit_count())
                    rows.append(where[rest | (1 << a)])
                    cols.append(col)
                    vals.append(-1.0 if swaps % 2 else 1.0)
        return sparse.csr_matrix((vals, (rows, cols)),
                                 shape=(len(dets), len(dets)))

    move = [[hop(p, q) + hop(p + norb, q + norb) for q in range(norb)]
            for p in range(norb)]
    raising = hop(0, norb)
    for p in range(1, norb):
        raising = raising + hop(p, p + norb)
    lower_raise = (raising.T @ raising).tocsr()
    mask = (1 << norb) - 1
    sz = np.array([((d & mask).bit_count() - (d >> norb).bit_count()) / 2
                   for d in dets])
    bases = {}
    for spin in (0, 1, 2):
        idx = np.flatnonzero(sz == spin)
        val, vec = np.linalg.eigh(lower_raise[idx][:, idx].toarray())
        bases[spin] = (idx, vec[:, val < 1e-8])
    spin_squared = lower_raise + sparse.diags(sz * (sz + 1))
    return dict(dets=dets, where=where, hop=hop, move=move, sz=sz,
                bases=bases, s2=spin_squared)


def coulomb(space, g):
    """Second-quantized interaction for the five d orbitals."""
    move = space["move"]
    total = 0.0 * move[0][0]
    for p in range(5):
        for q in range(5):
            inner = 0.0 * move[0][0]
            for r in range(5):
                for s in range(5):
                    if abs(g[p, q, r, s]) > 1e-12:
                        inner = inner + g[p, q, r, s] * move[r][s]
            total = total + 0.5 * (move[p][q] @ inner)
            exchange = sum(g[p, r, r, q] for r in range(5))
            total = total - 0.5 * exchange * move[p][q]
    return total.tocsr()


def project(space, operators):
    blocks = {}
    for spin, (idx, vec) in space["bases"].items():
        blocks[spin] = {name: vec.T @ op.tocsr()[idx][:, idx].toarray() @ vec
                        for name, op in operators.items()}
    return blocks


def spectrum(blocks, spin, coef):
    matrix = sum(value * blocks[spin][name] for name, value in coef.items())
    return np.linalg.eigvalsh(matrix)


def lowest(blocks, coef):
    return [spectrum(blocks, spin, coef)[0] for spin in (0, 1, 2)]


def triplet_gap(blocks, coef):
    e = lowest(blocks, coef)
    return e[1] - min(e[0], e[2])


def least_gap(function, lo, hi, step):
    grid = np.arange(lo, hi + step / 2, step)
    values = [function(x) for x in grid]
    i = int(np.argmin(values))
    fit = minimize_scalar(function, method="bounded",
                          bounds=(max(lo, grid[i] - step),
                                  min(hi, grid[i] + step)),
                          options={"xatol": 1e-5})
    return min((values[i], grid[i]), (fit.fun, fit.x))


# Real d orbitals as symmetric traceless matrices; angular integrals by quadrature.
shape = np.zeros((5, 3, 3))
for orb, a, b in ((XY, 0, 1), (YZ, 1, 2), (XZ, 0, 2)):
    shape[orb, a, b] = shape[orb, b, a] = 1 / np.sqrt(2)
shape[Z2] = np.diag([-1, -1, 2]) / np.sqrt(6)
shape[X2Y2] = np.diag([1, -1, 0]) / np.sqrt(2)
x, wx = np.polynomial.legendre.leggauss(6)
phi = np.arange(12) * 2 * np.pi / 12
cosine, angle = [m.ravel() for m in np.meshgrid(x, phi, indexing="ij")]
weight = np.repeat(wx, 12) * 2 * np.pi / 12
sine = np.sqrt(1 - cosine**2)
points = np.array([sine * np.cos(angle), sine * np.sin(angle), cosine]).T
dval = np.sqrt(15 / (8 * np.pi)) * np.einsum("ia,pab,ib->ip", points, shape, points)
assert np.allclose(dval.T @ (weight[:, None] * dval), np.eye(5))
density = np.einsum("i,ip,iq->ipq", weight, dval, dval).reshape(-1, 25)
directions = np.clip(points @ points.T, -1, 1)
ang = {k: (density.T @ eval_legendre(k, directions) @ density).reshape(5, 5, 5, 5)
       for k in (0, 2, 4)}


def nickel_slater(basis_name):
    """Slater integrals from spherically averaged restricted HF for Ni4+ 3d6."""
    basis = [b for b in gto.basis.load(basis_name, "Ni") if b[0] <= 2]
    mol = gto.M(atom="Ni 0 0 0", basis={"Ni": basis}, charge=4, spin=0, verbose=0)
    letters = np.array([lab[2][-1] for lab in mol.ao_labels(fmt=None)])
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-10
    mf.max_cycle = 100

    def occupations(mo_energy=None, mo_coeff=None):
        energy = mf.mo_energy if mo_energy is None else mo_energy
        coeff = mf.mo_coeff if mo_coeff is None else mo_coeff
        occ = np.zeros(len(energy))
        for letter, count, filling in (("s", 3, 2.0), ("p", 6, 2.0), ("d", 5, 1.2)):
            share = (coeff[letters == letter]**2).sum(0) / (coeff**2).sum(0)
            chosen = [i for i in np.argsort(energy) if share[i] > 0.5][:count]
            occ[chosen] = filling
        return occ

    mf.get_occ = occupations
    mf.kernel()
    assert mf.converged
    orbitals = mf.mo_coeff[:, np.isclose(mf.mo_occ, 1.2)]
    d_rows = np.flatnonzero(letters == "d").reshape(-1, 5)
    block = max((orbitals[rows] for rows in d_rows), key=np.linalg.norm)
    rotation = block / (np.linalg.norm(block) / np.sqrt(5))
    assert np.allclose(rotation @ rotation.T, np.eye(5), atol=1e-5)
    orbitals = orbitals @ rotation.T
    eri = ao2mo.kernel(mol, orbitals, compact=False).reshape(5, 5, 5, 5)
    design = np.array([ang[k].ravel() for k in (0, 2, 4)]).T
    radial = np.linalg.lstsq(design, eri.ravel(), rcond=None)[0]
    assert np.max(np.abs(design @ radial - eri.ravel())) < 1e-5
    return radial[1:] * HARTREE


def racah(f2, f4):
    return f2 / 49 - 5 * f4 / 441, 35 * f4 / 441


def slater(b, c):
    return 49 * b + 7 * c, 441 * c / 35


f_small = nickel_slater("def2-tzvp")
f_large = nickel_slater("def2-qzvp")
basis_shift = np.max(np.abs(f_large / f_small - 1))
assert basis_shift < 0.03
B_free, C_free = racah(*f_large)
screening = 0.7
F2, F4 = screening * f_large
B, C = racah(F2, F4)
J, p = 2.5 * B + C, 2 * C - 2.5 * B
D_example = 2.5

# The real exchange integrals against the derived Racah expressions.
g = F2 * ang[2] + F4 * ang[4]
direct = np.einsum("iijj->ij", g)
exchange = np.einsum("ijij->ij", g)
off = ~np.eye(5, dtype=bool)
assert np.allclose(direct[off], (direct[0, 0] - 2 * exchange)[off])
assert np.isclose(exchange[off].mean(), J)
for i, j, nb in ((XY, YZ, 3), (XY, XZ, 3), (YZ, XZ, 3), (Z2, X2Y2, 4),
                 (XY, X2Y2, 0), (XY, Z2, 4), (YZ, X2Y2, 3), (XZ, X2Y2, 3),
                 (YZ, Z2, 1), (XZ, Z2, 1)):
    assert np.isclose(exchange[i, j], nb * B + C)

# Exhaustive pair counting over all 210 determinants.
ion = make_space(5, 6)
bits = np.array([[(det >> a) & 1 for a in range(10)] for det in ion["dets"]])
up, down = bits[:, :5], bits[:, 5:]
nu, nd = up.sum(1), down.sum(1)
pairs = nu * (nu - 1) // 2 + nd * (nd - 1) // 2
doubles = (up * down).sum(1)
occupation = up + down
n_eg = occupation[:, Z2] + occupation[:, X2Y2]
is_triplet = np.abs(ion["sz"]) == 1


def counted_gap(field, cost, split=0.0):
    """Triplet minimum minus minimum of all other determinants, with J=1."""
    energy = (field * n_eg + cost * doubles - pairs
              + split / 2 * (occupation[:, X2Y2] - occupation[:, Z2]))
    return energy[is_triplet].min() - energy[~is_triplet].min()


for cost in (0.0, 0.7, 2.0):
    for field in np.linspace(0.1, 9, 90):
        gap = counted_gap(field, cost)
        assert gap >= 1 - 1e-10
        if field >= cost:
            assert np.isclose(gap, 1 + abs(field - cost - 2))
    for split in (1.8, 2.2, 2.6):
        assert np.isclose(counted_gap(2 + cost, cost, split), 1 - split / 2)
    assert counted_gap(2 + cost + 0.29, cost, 2.6) < 0
    assert counted_gap(2 + cost + 0.31, cost, 2.6) > 0
    assert counted_gap(2 + cost - 0.29, cost, 2.6) < 0
    assert counted_gap(2 + cost - 0.31, cost, 2.6) > 0


def operators(space):
    """Field and multipole operators; mean d-d pair energy is set to zero."""
    move = space["move"]
    return {"field": move[Z2][Z2] + move[X2Y2][X2Y2],
            "split": 0.5 * (move[X2Y2][X2Y2] - move[Z2][Z2]),
            "F2": coulomb(space, ang[2] + 2 / 63 * ang[0]),
            "F4": coulomb(space, ang[4] + 2 / 63 * ang[0])}


ops = operators(ion)
blocks = project(ion, ops)
assert [blocks[s]["F2"].shape[0] for s in (0, 1, 2)] == [50, 45, 5]
assert abs(ops["F2"].diagonal().sum()) < 1e-8
assert abs(ops["F4"].diagonal().sum()) < 1e-8


def determinant_energy(up_orbitals, down_orbitals):
    det = sum(1 << a for a in up_orbitals) + sum(1 << (a + 5) for a in down_orbitals)
    i = ion["where"][det]
    return (D_example * ops["field"][i, i] + F2 * ops["F2"][i, i]
            + F4 * ops["F4"][i, i])


E_low = determinant_energy((XY, YZ, XZ), (XY, YZ, XZ))
E_mid = determinant_energy((XY, YZ, XZ, X2Y2), (YZ, XZ))
E_high = determinant_energy(range(5), (XY,))
assert np.isclose(E_high - E_low, 2 * D_example - 5 * B - 8 * C)
assert np.isclose(E_mid - E_low, D_example - 3 * C)
assert np.isclose(E_mid - (E_high + E_low) / 2, J)

# Full multiplet diagonalization over field and Racah ratio.
scan = {}
for ratio in (3, 4, 5, 6):
    f2, f4 = slater(1.0, ratio)
    scan[ratio] = least_gap(
        lambda d: triplet_gap(blocks, {"field": d, "F2": f2, "F4": f4}), 0, 60, 1)
    assert scan[ratio][0] > 0


def coefficients(field, split=0.0):
    return {"field": field, "split": split, "F2": F2, "F4": F4}


full_gap, D_cross = least_gap(
    lambda d: triplet_gap(blocks, coefficients(d)), 1, 4, 0.1)
full_levels = lowest(blocks, coefficients(D_example))
cross_levels = lowest(blocks, coefficients(D_cross))
assert abs(cross_levels[0] - cross_levels[2]) < 1e-3

# Thermal population at the HS-LS crossing.
temperature = 400.0
partition = []
for spin in (0, 1, 2):
    energies = spectrum(blocks, spin, coefficients(D_cross)) - min(cross_levels)
    partition.append((2 * spin + 1) * np.exp(-energies / (KB * temperature)).sum())
thermal_fraction = partition[1] / sum(partition)

# Splitting of eg needed for a triplet ground state in the full problem.
thresholds = {}
for label, sign in (("z2 lower", 1), ("x2-y2 lower", -1)):
    thresholds[label] = brentq(
        lambda s: least_gap(lambda d: triplet_gap(
            blocks, coefficients(d, sign * s)), 1, 4, 0.2)[0], 0, 3, xtol=1e-3)

# Spin-orbit mixing; rotations of the shape matrices give orbital momentum.
generators = np.zeros((3, 3, 3))
for k, a, b in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    generators[k, a, b], generators[k, b, a] = -1, 1
momentum = np.array([[[1j * np.trace(shape[i] @ (G @ shape[j] - shape[j] @ G))
                       for j in range(5)] for i in range(5)] for G in generators])
assert np.allclose(sum(m @ m for m in momentum), 6 * np.eye(5))
assert np.allclose(momentum[0] @ momentum[1] - momentum[1] @ momentum[0],
                   1j * momentum[2])
half_pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]]) / 2
one_body = sum(np.kron(half_pauli[k], momentum[k]) for k in range(3))
spin_orbit = np.zeros((210, 210), complex)
for a in range(10):
    for b in range(10):
        if abs(one_body[a, b]) > 1e-12:
            spin_orbit += one_body[a, b] * ion["hop"](a, b).toarray()
zeta = 0.1
s2 = ion["s2"].toarray()
triplet_projector = s2 @ (6 * np.eye(210) - s2) / 8
triplet_weight = 0.0
for field in np.linspace(D_cross - 0.5, D_cross + 0.5, 21):
    matrix = (field * ops["field"] + F2 * ops["F2"] + F4 * ops["F4"]).toarray()
    ground = np.linalg.eigh(matrix + zeta * spin_orbit)[1][:, 0]
    triplet_weight = max(triplet_weight,
                         np.vdot(ground, triplet_projector @ ground).real)
assert triplet_weight < 0.5

# Breathing relaxation: six bonds, cubic splitting proportional to length^-5.
bond, stiffness = 1.9, 12.0


def relaxed(spin, field):
    def energy(length):
        return (spectrum(blocks, spin, coefficients(field * (bond / length)**5))[0]
                + 3 * stiffness * (length - bond)**2)
    fit = minimize_scalar(energy, bounds=(1.8, 2.3), method="bounded",
                          options={"xatol": 1e-6})
    return fit.fun, fit.x


D_relaxed = brentq(lambda d: relaxed(2, d)[0] - relaxed(0, d)[0], 1, 4.5, xtol=1e-5)
relaxed_states = [relaxed(s, D_relaxed) for s in (0, 1, 2)]
relaxed_gap = relaxed_states[1][0] - min(relaxed_states[0][0], relaxed_states[2][0])
assert relaxed_gap > full_gap

# Covalency: two filled ligand eg orbitals join the five d orbitals.
cluster = make_space(7, 10)
cops = operators(cluster)
cm = cluster["move"]
holes = 4 - (cm[5][5] + cm[6][6]).diagonal()
cops["transfer"] = sparse.diags(holes)
cops["repulsion"] = sparse.diags(holes * (holes - 1) / 2)
cops["mix"] = cm[Z2][5] + cm[5][Z2] + cm[X2Y2][6] + cm[6][X2Y2]
cblocks = project(cluster, cops)
U_cluster = 6.0


def cluster_coef(field, transfer, mixing):
    return dict(coefficients(field), transfer=transfer,
                repulsion=U_cluster, mix=mixing)


assert np.allclose(lowest(cblocks, cluster_coef(D_example, 20, 0)), full_levels)
covalent = []
for transfer in (4.0, 0.0):
    for mixing in (1.0, 2.0):
        gap, field = least_gap(lambda d: triplet_gap(
            cblocks, cluster_coef(d, transfer, mixing)), 0, 4, 0.2)
        e = lowest(cblocks, cluster_coef(field, transfer, mixing))
        covalent.append((transfer, mixing, gap, field, e[2] - e[0]))

print("PAIR COUNTING")
for name, spin in (("LS", 0), ("IS", 1), ("HS", 2)):
    row = np.flatnonzero((ion["sz"] == spin) & (n_eg == spin))[0]
    print(f"{name}: parallel pairs {pairs[row]}, eg electrons {n_eg[row]}, "
          f"double occupations {doubles[row]}")
print("NI4+ HARTREE-FOCK INTEGRALS")
print(f"F2, F4 (def2-TZVP s,p,d part): {f_small[0]:.3f}, {f_small[1]:.3f} eV")
print(f"F2, F4 (def2-QZVP s,p,d part): {f_large[0]:.3f}, {f_large[1]:.3f} eV")
print(f"largest basis shift: {100 * basis_shift:.3f} percent")
print(f"free-ion B, C: {B_free:.4f}, {C_free:.4f} eV")
print(f"screening factor: {screening:.2f}")
print(f"screened B, C: {B:.4f}, {C:.4f} eV")
print(f"mean exchange J, same-orbital cost p: {J:.4f}, {p:.4f} eV")
print("LEVELS RELATIVE TO LS")
print(f"example splitting D: {D_example:.2f} eV")
print(f"single determinants, IS and HS: {E_mid - E_low:.4f}, {E_high - E_low:.4f} eV")
print(f"full multiplets, IS and HS: {full_levels[1] - full_levels[0]:.4f}, "
      f"{full_levels[2] - full_levels[0]:.4f} eV")
print(f"counted crossing D: {2 * J + p:.4f} eV; IS gap there: {J:.4f} eV")
print(f"full crossing D: {D_cross:.4f} eV; IS gap there: {full_gap:.4f} eV")
for ratio, (gap, field) in scan.items():
    print(f"C/B={ratio}: least full IS gap {gap:.3f} B at D={field:.2f} B")
print("NEGLECTED EFFECTS")
print(f"thermal S=1 fraction at crossing, {temperature:.0f} K: {thermal_fraction:.2e}")
print(f"counted eg-splitting threshold 2J: {2 * J:.3f} eV")
for label, value in thresholds.items():
    print(f"full eg-splitting threshold, {label}: {value:.3f} eV")
print(f"spin-orbit coupling: {zeta:.2f} eV; largest sampled S=1 ground weight: "
      f"{triplet_weight:.4f}")
print(f"bond length, stiffness: {bond:.2f} angstrom, {stiffness:.1f} eV/angstrom^2")
print(f"relaxed crossing D at reference length: {D_relaxed:.3f} eV")
print("relaxed LS, IS, HS bonds: "
      + ", ".join(f"{state[1]:.3f}" for state in relaxed_states) + " angstrom")
print(f"relaxed IS gap: {relaxed_gap:.3f} eV")
print(f"cluster d-d repulsion U: {U_cluster:.1f} eV")
print("cluster scan of bare D: 0 to 4 eV; negative gap means triplet ground state")
for transfer, mixing, gap, field, difference in covalent:
    print(f"transfer {transfer:.1f}, hopping {mixing:.1f} eV: least IS gap "
          f"{gap:.3f} eV at D={field:.3f} eV; HS-LS={difference:.3f} eV")
print("verified")
```

Printed output:

```
PAIR COUNTING
LS: parallel pairs 6, eg electrons 0, double occupations 3
IS: parallel pairs 7, eg electrons 1, double occupations 2
HS: parallel pairs 10, eg electrons 2, double occupations 1
NI4+ HARTREE-FOCK INTEGRALS
F2, F4 (def2-TZVP s,p,d part): 13.836, 8.671 eV
F2, F4 (def2-QZVP s,p,d part): 13.864, 8.690 eV
largest basis shift: 0.218 percent
free-ion B, C: 0.1844, 0.6897 eV
screening factor: 0.70
screened B, C: 0.1291, 0.4828 eV
mean exchange J, same-orbital cost p: 0.8055, 0.6428 eV
LEVELS RELATIVE TO LS
example splitting D: 2.50 eV
single determinants, IS and HS: 1.0517, 0.4923 eV
full multiplets, IS and HS: 1.1590, 0.8241 eV
counted crossing D: 2.2538 eV; IS gap there: 0.8055 eV
full crossing D: 2.0732 eV; IS gap there: 0.7405 eV
C/B=3: least full IS gap 4.879 B at D=13.29 B
C/B=4: least full IS gap 6.035 B at D=17.03 B
C/B=5: least full IS gap 7.171 B at D=20.76 B
C/B=6: least full IS gap 8.293 B at D=24.49 B
NEGLECTED EFFECTS
thermal S=1 fraction at crossing, 400 K: 2.63e-10
counted eg-splitting threshold 2J: 1.611 eV
full eg-splitting threshold, z2 lower: 1.795 eV
full eg-splitting threshold, x2-y2 lower: 1.488 eV
spin-orbit coupling: 0.10 eV; largest sampled S=1 ground weight: 0.0737
bond length, stiffness: 1.90 angstrom, 12.0 eV/angstrom^2
relaxed crossing D at reference length: 2.483 eV
relaxed LS, IS, HS bonds: 1.906, 1.976, 2.024 angstrom
relaxed IS gap: 0.887 eV
cluster d-d repulsion U: 6.0 eV
cluster scan of bare D: 0 to 4 eV; negative gap means triplet ground state
transfer 4.0, hopping 1.0 eV: least IS gap 0.703 eV at D=1.861 eV; HS-LS=0.000 eV
transfer 4.0, hopping 2.0 eV: least IS gap 0.604 eV at D=1.299 eV; HS-LS=-0.000 eV
transfer 0.0, hopping 1.0 eV: least IS gap 0.414 eV at D=1.479 eV; HS-LS=-0.000 eV
transfer 0.0, hopping 2.0 eV: least IS gap 0.221 eV at D=0.551 eV; HS-LS=0.000 eV
verified
```
